## Reading the image energy of a border trap from telegraph noise

A single electron trap in the Al$_2$O$_3$ gate oxide of an InGaAs transistor switches the drain current between two levels. The mean time before capture is $\tau_c$ (trap empty), and the mean time before emission is $\tau_e$ (trap filled). The table lists $\ln(\tau_c/\tau_e)$ at 300 K for six gate biases. The values are made for this exercise and rounded as data are. $V$ is the voltage across the oxide, positive when the gate side is positive, and $\zeta=E_C(0)-E_F$ is the conduction band edge at the interface measured from the channel Fermi level. Both are taken as known from a capacitance analysis.

| Channel | $V$ (V) | $\zeta$ (meV) | $\ln(\tau_c/\tau_e)$ |
|---|---|---|---|
| weak inversion | 0.10 | 40 | 7.23 |
| weak inversion | 0.11 | 20 | 6.32 |
| strong inversion | 0.30 | −150 | −2.62 |
| strong inversion | 0.36 | −180 | −4.23 |
| strong inversion | 0.42 | −210 | −5.69 |
| strong inversion | 0.48 | −240 | −7.26 |

Each mean time is an average over $N=$ 800 dwell times. The oxide is modelled as a uniform film of assumed thickness $t=$ 5 nm and assumed relative permittivity $\varepsilon_{ox}=$ 9. Three quantities are sought: the trap depth $x$, measured from the channel; the trap level $\epsilon_T$; and the relative permittivity $\varepsilon_s$ with which the depleted semiconductor responds to the trapped charge.

### From dwell times to an energy

The trap is neutral when empty and carries $-q$ when filled, with $q>0$. It exchanges electrons with the channel alone, in equilibrium at $E_F$. The filled fraction of time is $f=\tau_e/(\tau_c+\tau_e)$, and equilibrium requires $f/(1-f)=\exp[-(E_T-E_F)/kT]$. Hence

$$\frac{\tau_c}{\tau_e}=\exp\frac{E_T-E_F}{kT}.$$

Let $u=x/t$. With no other charge in the oxide the applied field is uniform, so

$$E_T=E_C(0)+\epsilon_T-quV+W.$$

Here $W$ is the image energy of the filled trap, and $\epsilon_T$ is the level relative to $E_C(0)$ without applied field or images. Any degeneracy factor is absorbed in $\epsilon_T$. Subtracting the known band position leaves the reduced datum

$$y\equiv kT\ln\frac{\tau_c}{\tau_e}-\zeta=\epsilon_T-quV+W. \tag{1}$$

### Image energy in the two regimes

The gate is a perfect conductor. In weak inversion the semiconductor is treated as a dielectric half-space, without mobile charge or a depletion edge. A charge in the oxide then has an image in the semiconductor plane of relative strength $-\kappa$, where

$$\kappa=\frac{\varepsilon_s-\varepsilon_{ox}}{\varepsilon_s+\varepsilon_{ox}}. \tag{2}$$

Seen from inside the semiconductor, the source has relative strength $2\varepsilon_s/(\varepsilon_s+\varepsilon_{ox})$. These two strengths make the potential and the normal displacement continuous at the interface. In strong inversion the channel is taken as a perfectly screening plane at $x=0$, which corresponds to $\kappa=1$.

Reflection in the gate multiplies a charge by $-1$, and reflection in the channel plane by $-\kappa$. Repeated reflection produces these images, with distances measured from the trap:

- strength $-\kappa^{n+1}$ at $2nt+2x$, for $n\ge0$;
- strength $-\kappa^{n}$ at $2(n+1)t-2x$, for $n\ge0$;
- strength $+\kappa^{n}$, twice, at $2nt$, for $n\ge1$.

The induced potential is proportional to the trapped charge, so building up the charge costs half the product of charge and induced potential. This gives $W=W_0\,S(u,\kappa)$ with

$$W_0=\frac{q^2}{16\pi\varepsilon_{ox}\varepsilon_0 t},$$

$$S=2\sum_{n\ge1}\frac{\kappa^n}{n}-\sum_{n\ge0}\frac{\kappa^{n+1}}{n+u}-\sum_{n\ge0}\frac{\kappa^n}{n+1-u}.$$

Put $v=1-u$ and collect equal powers of $\kappa$. The coefficient of $\kappa^m$ for $m\ge1$ is

$$\frac2m-\frac1{m-v}-\frac1{m+v}=-\frac{2v^2}{m(m^2-v^2)},$$

and therefore

$$S(u,\kappa)=-\frac1v-2v^2\sum_{m\ge1}\frac{\kappa^m}{m(m^2-v^2)}. \tag{3}$$

This series also converges at $\kappa=1$. There the expansion $\psi(1+z)=-\gamma+\sum_{m\ge1} z/[m(m+z)]$ of the digamma function, used at $z=\pm v$, together with $\psi(1+v)=\psi(v)+1/v$, gives the strong-inversion result

$$W_{\rm strong}=W_0\left[2\gamma+\psi(u)+\psi(1-u)\right]. \tag{4}$$

For $u\to0$ the bracket tends to $-1/u$, and $W_{\rm strong}$ tends to the single-plane value $-q^2/(16\pi\varepsilon_{ox}\varepsilon_0x)$.

The energy step between the regimes is $\Delta=W_{\rm weak}-W_{\rm strong}=W_0\,G(u,\kappa)$, with

$$G=2v^2\sum_{m\ge1}\frac{1-\kappa^m}{m(m^2-v^2)}. \tag{5}$$

Every term is positive for $0\le\kappa<1$, so $\Delta>0$. Losing the mobile charge raises the filled trap's energy and multiplies $\tau_c/\tau_e$ by $\exp(\Delta/kT)$, in addition to the effects of $\zeta$ and $V$.

### Inversion

**Depth.** In strong inversion $W$ does not depend on bias, so equation (1) is a straight line in $V$ with slope $-qu$. Let $\bar V_s$ and $\bar y_s$ be the means of the four strong-inversion readings. Least squares with equal weights gives

$$u=-\frac{\sum_i(V_i-\bar V_s)(y_i-\bar y_s)}{q\,X},\qquad X=\sum_i(V_i-\bar V_s)^2.$$

The data yield $u=$ 0.163, hence $x=ut=$ 0.813 nm.

**Level.** The energy scale is $W_0=$ 8.00 meV, and equation (4) gives $W_{\rm strong}=$ −49.7 meV. Then

$$\epsilon_T=\bar y_s+qu\bar V_s-W_{\rm strong}$$

equals 180 meV.

**Step.** Let $\bar V_w$ and $\bar y_w$ be the means of the two weak-inversion readings, and let $D=\bar V_s-\bar V_w$. Equation (1), averaged in each regime, gives

$$\Delta=\bar y_w-\bar y_s-quD. \tag{6}$$

The result is $\Delta=$ 31.8 meV, so that $\exp(\Delta/kT)=$ 3.42.

**Permittivity.** It remains to solve $G(u,\kappa)=\Delta/W_0$ for $\kappa$. The derivative

$$G_\kappa=-2v^2\sum_{m\ge1}\frac{\kappa^{m-1}}{m^2-v^2} \tag{7}$$

is negative for $0\le\kappa<1$, so $G$ falls steadily from $G(u,0)=$ 5.02 to zero at $\kappa=1$. The measured $\Delta/W_0=$ 3.97 lies between these limits and fixes one value in this range, $\kappa=$ 0.221. Inverting equation (2),

$$\varepsilon_s=\varepsilon_{ox}\frac{1+\kappa}{1-\kappa},$$

gives $\varepsilon_s=$ 14.1. This number belongs to the model and the made-up readings; it is not a measured property of InGaAs.

### How the reading errors carry through

Dwell times in either state are exponentially distributed, so their standard deviation equals their mean. An average over $N$ independent dwell times has relative error $1/\sqrt N$. To first order, and with independent errors in $\tau_c$ and $\tau_e$, the logarithm of their ratio has standard deviation $\sqrt{2/N}=$ 0.0500. Each $y$ then has the error $\sigma_y=kT\sqrt{2/N}=$ 1.29 meV. Errors in $V$, $\zeta$, $T$, $t$ and $\varepsilon_{ox}$ are set aside at this stage.

The slope error is

$$\sigma_u=\frac{\sigma_y}{q\sqrt X}.$$

Because $\sum_i(V_i-\bar V_s)=0$, the errors of $u$ and $\bar y_s$ are uncorrelated. The error of $\bar y_w$ is independent of both. Equation (6) therefore gives

$$\sigma_\Delta^2=\sigma_y^2\left(\tfrac12+\tfrac14\right)+(qD\sigma_u)^2,$$

or $\sigma_\Delta=$ 3.0 meV.

The errors of $\Delta$ and $u$ are correlated, since $u$ enters equation (6). Differentiating $G(u,\kappa)=\Delta/W_0$ and inserting equation (6) keeps this correlation:

$$G_\kappa\,\delta\kappa=\frac{\delta\bar y_w-\delta\bar y_s}{W_0}-B\,\delta u,\qquad B=\frac{qD}{W_0}+G_u, \tag{8}$$

$$G_u=-4v\sum_{m\ge1}\frac{m(1-\kappa^m)}{(m^2-v^2)^2}.$$

The two parts of $B$ have opposite signs: $qD/W_0=$ 35.6 and $G_u=$ −30.1, leaving $B=$ 5.56. An overestimated slope lowers the extracted step, but it also places the trap deeper, where the model predicts a smaller step. Thus

$$\sigma_\kappa=\frac{1}{|G_\kappa|}\sqrt{\frac{3\sigma_y^2}{4W_0^2}+B^2\sigma_u^2},\qquad
\sigma_{\varepsilon_s}=\frac{2\varepsilon_{ox}}{(1-\kappa)^2}\,\sigma_\kappa.$$

This gives $\sigma_\kappa=$ 0.031. Treating $\Delta$ and $u$ as independent would give 0.098, more than twice as much.

For the level, the depth error acts through both the applied potential and the image energy:

$$\sigma_{\epsilon_T}^2=\frac{\sigma_y^2}{4}+\left\{q\bar V_s-W_0[\psi'(u)-\psi'(1-u)]\right\}^2\sigma_u^2.$$

| Inferred quantity | Value | Standard error |
|---|---|---|
| depth $x$ (nm) | 0.813 | 0.048 |
| level $\epsilon_T$ (meV) | 180 | 1.1 |
| image factor $\kappa$ | 0.221 | 0.031 |
| permittivity $\varepsilon_s$ | 14.1 | 0.93 |

An error in the band position does not average out. If both weak-inversion values of $\zeta$ are too high by $b$, while the strong-inversion values are correct, equation (6) returns a step too small by $b$. To first order, $\kappa$ is then too large by $b/(W_0|G_\kappa|)$. An offset of $b=W_0|G_\kappa|\sigma_\kappa=$ 1.2 meV shifts $\kappa$ by one standard error.

### The depth found without the image step

Suppose the image energy is taken as equal in both regimes and the depth is read from the line joining the two group means. Equation (6) shows that this procedure returns

$$x'=\frac{t(\bar y_w-\bar y_s)}{qD}=x+\frac{t\Delta}{qD}.$$

For these data $x'=$ 1.37 nm instead of 0.813 nm. Because $\Delta>0$ and $D>0$, the trap appears too deep. The change in screening has been mistaken for a larger share of the oxide voltage.